# Peierls distortion of p-orbital chains as a model for GeTe: test program

```python
# Peierls instability of a half-filled p-orbital chain (units: eV, angstrom).
# Bonds a-u, a+u; pp-sigma hoppings t+alpha*u, t-alpha*u; site energies +-D;
# elastic energy K u^2/2 per atom; one electron per site; z = alpha*u/t;
# lam = 4 alpha^2/(pi K t); W^2 = D^2+4t^2; m = 4(t^2-(alpha u)^2)/W^2.
# Under test: e = -(2W/pi) E(m) per atom; for D=0
#   e(u)-e(0) = -(2t/pi) z^2 [ln(4/z)-1/2] + O(z^4 ln z);
# minimum 1/lam = (2t/W)(K(m)-E(m))/m; weak coupling z0 = 4 exp(-1-1/lam);
# for D>0 distortion only if D < Dc; in the cubic sigma-only model the
# logarithm is three times the chain one but the gap is not the chain gap.
import numpy as np
import mpmath as mp
from scipy.special import ellipk, ellipe
from scipy.optimize import brentq, minimize_scalar, fsolve
from scipy import constants as sc

t, a, al, K = 2.0, 3.0, 1.5, 4.0
pi = np.pi
N = 400
alt = (-1.0) ** np.arange(N)

def ring_levels(hop, D=0.0):
    n = len(hop)
    i = np.arange(n)
    H = np.diag(D * (-1.0) ** i)
    H[i, (i + 1) % n] = hop
    H[(i + 1) % n, i] = hop
    return np.linalg.eigvalsh(H)

def ring_el(hop, D=0.0):
    n = len(hop)
    return 2 * ring_levels(hop, D)[: n // 2].sum() / n

def ring_tot(u, D):
    return ring_el(t + al * u * alt, D) + 0.5 * K * u * u

def e_formula(u, D):
    W2 = D * D + 4 * t * t
    return -(2 / pi) * np.sqrt(W2) * ellipe(4 * (t * t - (al * u) ** 2) / W2)

def rhs(u, D):
    W2 = D * D + 4 * t * t
    m = 4 * (t * t - (al * u) ** 2) / W2
    return 2 * t / np.sqrt(W2) * (ellipk(m) - ellipe(m)) / m

def lam_of(Kx):
    return 4 * al ** 2 / (pi * Kx * t)

def u_min(D, Kx):
    return brentq(lambda u: rhs(u, D) - 1 / lam_of(Kx), 1e-5, 0.99 * t / al, xtol=1e-14)

# bands, gap, sign gauge, elliptic form against real-space diagonalization
u1, D1 = 0.15, 0.3
lev = ring_levels(t + al * u1 * alt, D1)
th = 2 * pi * np.arange(N // 2) / N
Ek = np.sqrt(D1**2 + 4 * t**2 * np.cos(th)**2 + 4 * (al * u1)**2 * np.sin(th)**2)
assert np.allclose(lev, np.sort(np.r_[-Ek, Ek]), atol=1e-10)
assert np.allclose(lev, ring_levels(-(t + al * u1 * alt), D1), atol=1e-10)
assert abs(lev[N//2] - lev[N//2-1] - 2 * np.hypot(D1, 2 * al * u1)) < 1e-10
assert abs(ring_el(t + al * u1 * alt, D1) - e_formula(u1, D1)) < 1e-10

# logarithm: high-precision quadrature of the defining integrals
mp.mp.dps = 30
def pts(z):
    p, x = [mp.mpf(0)], mp.mpf(z)
    while x < 1:
        p.append(x)
        x *= 4
    return p + [mp.pi / 2]
def e_quad(tm, dl):
    f = lambda p: mp.sqrt(tm**2 * mp.sin(p)**2 + dl**2 * mp.cos(p)**2)
    return -4 / mp.pi * mp.quad(f, pts(dl / tm))
regular = mp.quad(lambda p: mp.cos(p) * (mp.cos(p) - 1) / mp.sin(p),
                  [0, mp.pi / 2], method='gauss-legendre')
assert abs(regular - (mp.log(2) - 1)) < 1e-15
table = []
for zs in ('0.1', '0.01', '0.001'):
    z = mp.mpf(zs)
    root = lambda p: mp.sqrt(mp.sin(p)**2 + z**2 * mp.cos(p)**2)
    sing = mp.quad(lambda p: mp.cos(p) / root(p), pts(z))
    assert abs(sing - mp.asinh(mp.sqrt(1 - z*z) / z) / mp.sqrt(1 - z*z)) < 1e-15
    I = mp.quad(lambda p: mp.cos(p)**2 / root(p), pts(z))
    assert abs(I - (mp.log(4 / z) - 1)) < z*z * mp.log(4 / z)
    de = e_quad(mp.mpf(t), t * z) + 4 * t / mp.pi
    asym = -(2 * t / mp.pi) * z*z * (mp.log(4 / z) - mp.mpf(1) / 2)
    assert abs(de - asym) < 0.3 * t * z**4 * mp.log(4 / z)
    table.append((zs, float(de / z**2), float(asym / z**2)))
assert abs(rhs((1 - 1e-4) * t / al, 0.0) - pi / 4) < 1e-3

# nonlinear hopping t a^2/d^2 differs from its linearization by an analytic u^2 term
un = mp.mpf('0.001')
tp, tm_ = t * a*a / (a - un)**2, t * a*a / (a + un)**2
nonlin = float((e_quad((tp + tm_) / 2, (tp - tm_) / 2) - e_quad(mp.mpf(t), 2*t*un/a)) / un**2)
nonlin_f = -12 * t / (pi * a * a)
assert abs(nonlin / nonlin_f - 1) < 1e-4

# alternation beats longer periods at equal mean-square bond change
n2, ub = 402, 0.02
j = np.arange(n2)
base = ring_el(t * np.ones(n2))
ms = (50, 100, 150, 180)
gq = [(ring_el(t + al*ub*np.sqrt(2)*np.cos(2*pi*m*j/n2)) - base) / ub**2 for m in ms]
gpi = (ring_el(t + al * ub * (-1.0)**j) - base) / ub**2
assert gpi < min(gq) - 0.1

# convexity in u^2, and minima against direct minimization of the ring energy
for D in (0.0, 0.2, 0.5):
    y = np.linspace(0, 0.09, 8)
    assert np.all(np.diff([ring_tot(np.sqrt(v), D) for v in y], 2) > 0)
lam = lam_of(K)
res = {}
for D in (0.0, 0.2):
    ue = u_min(D, K)
    r = minimize_scalar(ring_tot, bounds=(1e-3, 0.6), args=(D,), method='bounded',
                        options={'xatol': 1e-8})
    assert abs(r.x / ue - 1) < 1e-4
    e0 = -4 * t / pi if D == 0 else e_formula(0, D)
    gain = e0 - e_formula(ue, D) - 0.5 * K * ue**2
    assert abs(gain - (e0 - r.fun)) < 1e-8
    res[D] = (ue, r.x, 2 * np.hypot(D, 2 * al * ue), gain)
assert all(ring_tot(u, 0.5) > ring_tot(0, 0.5) for u in (0.005, 0.02, 0.05, 0.1, 0.3))

# threshold and finite curvature for two species
def D_crit(Kx):
    return brentq(lambda D: rhs(0, D) - 1 / lam_of(Kx), 1e-4, 10, xtol=1e-14)
Dc = D_crit(K)
assert ring_tot(0.002, 0.98 * Dc) < ring_tot(0, 0.98 * Dc)
assert ring_tot(0.002, 1.02 * Dc) > ring_tot(0, 1.02 * Dc)
curv = (ring_el(t + al * 1e-3 * alt, 0.2) - ring_el(t + 0 * alt, 0.2)) / 1e-6
curv_f = -2 * al**2 / (pi * t) * rhs(0, 0.2)
assert abs(curv / curv_f - 1) < 1e-3
assert abs(rhs(0, 0.01) - (np.log(8 * t / 0.01) - 1)) < 1e-4

# weak-coupling forms: errors are O(z0^2 ln z0), so they shrink as K grows
for Kx, tol in ((4.0, 3e-2), (8.0, 1e-3)):
    zw = 4 * np.exp(-1 - 1 / lam_of(Kx))
    ue, dc = u_min(0.0, Kx), D_crit(Kx)
    g = -4 * t / pi - e_formula(ue, 0) - 0.5 * Kx * ue**2
    assert abs(al * ue / t / zw - 1) < tol
    assert abs(g / ((4*t*zw)**2 / (16*pi*t)) - 1) < tol
    assert abs(2 * dc / (4 * t * zw) - 1) < tol
    uh = u_min(0.5 * dc, Kx)
    assert abs(2 * np.hypot(0.5*dc, 2*al*uh) / (4*al*ue) - 1) < tol
    assert abs(uh / (ue * np.sqrt(0.75)) - 1) < tol
z0 = 4 * np.exp(-1 - 1 / lam)

# cubic sigma-only model: sublattice B shifted by u(1,1,1), exact geometry
def hblock(ths, u):
    h = 0
    for ax in range(3):
        for s in (1, -1):
            d = u * np.ones(3)
            d[ax] += s * a
            L = np.linalg.norm(d)
            T = (t - al * (L - a)) * np.outer(d, d) / L**2
            h = h + np.exp(1j * s * np.asarray(ths[ax]))[..., None, None] * T
    return h
def excess(u, n=16):
    z = al * u / t
    x, w = np.polynomial.legendre.leggauss(n)
    sm = np.arcsinh(pi / 2 / z)
    s = sm * (x + 1) / 2
    ph, wp = z * np.sinh(s), w * sm / 2 * z * np.cosh(s) / (pi / 2)
    full = np.r_[pi/2 - ph, pi/2 + ph, 1.5*pi - ph, 1.5*pi + ph]
    wf = np.tile(wp, 4) / 4
    # theta -> -theta and theta -> theta+(pi,pi,pi) reduce theta_x to one quarter
    g = np.meshgrid(pi/2 - ph, full, full, indexing='ij')
    wt = wp[:, None, None] * wf[None, :, None] * wf[None, None, :]
    sv = np.linalg.svd(hblock(g, u), compute_uv=False).sum(-1)
    ch = sum(2 * np.hypot(t * np.cos(q), al * u * np.sin(q)) for q in g)
    return -((sv - ch) * wt).sum() / u**2
x, w = np.polynomial.legendre.leggauss(40)
p = (pi / 4 * (x + 1))[:, None]
q = p * ((x + 1) / 2)[None, :]
C = 2 * (np.outer(w*pi/4, w/2) * p * (np.cos(p)**2 + np.cos(q)**2)
         / (np.sin(p) + np.sin(q))).sum() / (pi / 2)**2
c2 = 12 / pi * (2*t/a**2 + al/a) - 6 * t * C / a**2
ex4, ex1 = excess(0.004), excess(0.001)
assert abs(ex1 - c2) < 0.02                       # corrections are O(z)
assert abs(ex1 - c2) < max(0.5 * abs(ex4 - c2), 1e-4)
uc = 0.02
line = 2 * np.linalg.svd(hblock((pi/2, pi/2, 0.0), uc), compute_uv=False).min()
line_f = 2 * abs(2*al - 4*t/a) * uc
tiny = 2 * np.linalg.svd(hblock((pi/2, pi/2, 0.0), 1e-4), compute_uv=False).min()
assert abs(tiny / (2 * abs(2*al - 4*t/a) * 1e-4) - 1) < 1e-2
def angles(v):
    return (np.arccos(v[0]*uc), np.arccos(v[0]*uc), np.arccos(v[1]*uc))
def detf(v):
    dt = np.linalg.det(hblock(angles(v), uc)) / uc**3
    return [dt.real, dt.imag]
Q = 32 * t*t / a**2
r2 = 2 * al * Q / (2*al - 4*t/a)
R = np.sqrt(r2 - 4*al*al)
guess = np.array([-Q * R / r2 / (2*t), R / (2*t)])  # first-order node position
sol = fsolve(detf, guess, xtol=1e-13)
hn = hblock(angles(sol), uc)
assert np.linalg.svd(hn, compute_uv=False).min() < 1e-9
assert np.allclose(sol, guess, rtol=0.1)
H6 = np.block([[0.2*np.eye(3), hn], [hn.conj().T, -0.2*np.eye(3)]])
e6 = np.linalg.eigvalsh(H6)
assert abs(e6[3] - e6[2] - 0.4) < 1e-8

kJ = sc.e * sc.N_A / 1e3
print(f"t = {t} eV, a = {a} A, alpha = {al} eV/A, K = {K} eV/A^2, ring N = {N}")
print(f"lambda = {lam:.5f}, 1/lambda = {1/lam:.5f}, pi/4 = {pi/4:.5f}")
print(f"e(0) = -4t/pi = {-4*t/pi:.5f} eV/atom; 2alpha^2/(pi t) = {2*al**2/(pi*t):.5f} eV/A^2")
print(f"regular integral = {float(regular):.6f}")
for zs, ex, asy in table:
    print(f"z = {zs}: de/z^2 quadrature {ex:.6f} eV, log form {asy:.6f} eV")
print(f"d^-2 law extra term: {nonlin:.5f} eV/A^2, formula {nonlin_f:.5f} eV/A^2")
for m, g in zip(ms, gq):
    print(f"N={n2}, rms u={ub} A, q a/pi = {2*m/n2:.3f}: de/u^2 = {g:.4f} eV/A^2")
print(f"N={n2}, rms u={ub} A, q a/pi = 1.000: de/u^2 = {gpi:.4f} eV/A^2")
print(f"weak coupling: z0 = {z0:.5f}, u0 = {z0*t/al:.5f} A")
print(f"weak coupling: gap = {4*t*z0:.4f} eV, gain = {1e3*t*z0**2/pi:.4f} meV/atom")
for D, (ue, ur, gp, gn) in res.items():
    print(f"D = {D} eV: u = {ue:.5f} A (ring {ur:.5f} A), z = {al*ue/t:.5f}")
    print(f"D = {D} eV: bonds {a-ue:.4f} A and {a+ue:.4f} A")
    print(f"D = {D} eV: gap = {gp:.4f} eV, undistorted gap = {2*D:.4f} eV")
    print(f"D = {D} eV: elastic cost = {500*K*ue**2:.3f} meV/atom")
    print(f"D = {D} eV: net gain = {1e3*gn:.4f} meV/atom = {gn*kJ:.4f} kJ/mol")
print(f"Dc = {Dc:.4f} eV, 2Dc = {2*Dc:.4f} eV")
print(f"D = 0.2 eV: u0*sqrt(1-(D/Dc)^2) = {res[0.0][0]*np.sqrt(1-(0.2/Dc)**2):.5f} A")
for D in (0.2, 0.5):
    print(f"D = {D} eV: 1/lambda_c = {rhs(0, D):.5f}, log form {np.log(8*t/D)-1:.5f}")
print(f"D = 0.2 eV: de/u^2 ring {curv:.4f}, formula {curv_f:.4f} eV/A^2")
print(f"D = 0.5 eV: undistorted, gap = {2*0.5:.4f} eV")
print(f"cubic: C = {C:.5f}, c2 = {c2:.4f} eV/A^2")
print(f"cubic: diagonal part {12/pi*(2*t/a**2+al/a):.4f}, mixing part {-6*t*C/a**2:.4f} eV/A^2")
print(f"cubic: excess/u^2 = {ex4:.4f} (u=0.004 A), {ex1:.4f} (u=0.001 A) eV/A^2")
print(f"cubic, u = {uc} A: chain gap = {4*al*uc:.4f} eV, alpha a/t = {al*a/t:.3f}")
print(f"cubic, u = {uc} A: gap at (pi/2,pi/2,0) = {line:.5f} eV, formula {line_f:.5f} eV")
print(f"cubic node: cos(thx)=cos(thy) = {sol[0]*uc:.5f}, cos(thz) = {sol[1]*uc:.5f}")
print(f"first-order node: {guess[0]*uc:.5f}, {guess[1]*uc:.5f}")
print(f"gap at node with D = 0.2 eV: {e6[3]-e6[2]:.4f} eV")
print("PASS")
```

Output:

```
t = 2.0 eV, a = 3.0 A, alpha = 1.5 eV/A, K = 4.0 eV/A^2, ring N = 400
lambda = 0.35810, 1/lambda = 2.79253, pi/4 = 0.78540
e(0) = -4t/pi = -2.54648 eV/atom; 2alpha^2/(pi t) = 0.71620 eV/A^2
regular integral = -0.306853
z = 0.1: de/z^2 quadrature -4.072723 eV, log form -4.060207 eV
z = 0.01: de/z^2 quadrature -6.992184 eV, log form -6.991950 eV
z = 0.001: de/z^2 quadrature -9.923696 eV, log form -9.923692 eV
d^-2 law extra term: -0.84883 eV/A^2, formula -0.84883 eV/A^2
N=402, rms u=0.02 A, q a/pi = 0.249: de/u^2 = -0.0380 eV/A^2
N=402, rms u=0.02 A, q a/pi = 0.498: de/u^2 = -0.1745 eV/A^2
N=402, rms u=0.02 A, q a/pi = 0.746: de/u^2 = -0.5269 eV/A^2
N=402, rms u=0.02 A, q a/pi = 0.896: de/u^2 = -1.0968 eV/A^2
N=402, rms u=0.02 A, q a/pi = 1.000: de/u^2 = -3.5787 eV/A^2
weak coupling: z0 = 0.09015, u0 = 0.12021 A
weak coupling: gap = 0.7212 eV, gain = 5.1743 meV/atom
D = 0.0 eV: u = 0.12208 A (ring 0.12208 A), z = 0.09156
D = 0.0 eV: bonds 2.8779 A and 3.1221 A
D = 0.0 eV: gap = 0.7325 eV, undistorted gap = 0.0000 eV
D = 0.0 eV: elastic cost = 29.808 meV/atom
D = 0.0 eV: net gain = 5.2626 meV/atom = 0.5078 kJ/mol
D = 0.2 eV: u = 0.10193 A (ring 0.10193 A), z = 0.07645
D = 0.2 eV: bonds 2.8981 A and 3.1019 A
D = 0.2 eV: gap = 0.7308 eV, undistorted gap = 0.4000 eV
D = 0.2 eV: elastic cost = 20.780 meV/atom
D = 0.2 eV: net gain = 1.7657 meV/atom = 0.1704 kJ/mol
Dc = 0.3634 eV, 2Dc = 0.7269 eV
D = 0.2 eV: u0*sqrt(1-(D/Dc)^2) = 0.10193 A
D = 0.2 eV: 1/lambda_c = 3.38476, log form 3.38203
D = 0.5 eV: 1/lambda_c = 2.47924, log form 2.46574
D = 0.2 eV: de/u^2 ring -2.4241, formula -2.4242 eV/A^2
D = 0.5 eV: undistorted, gap = 1.0000 eV
cubic: C = 1.27324, c2 = 1.9099 eV/A^2
cubic: diagonal part 3.6075, mixing part -1.6977 eV/A^2
cubic: excess/u^2 = 1.9250 (u=0.004 A), 1.9136 (u=0.001 A) eV/A^2
cubic, u = 0.02 A: chain gap = 0.1200 eV, alpha a/t = 2.250
cubic, u = 0.02 A: gap at (pi/2,pi/2,0) = 0.01337 eV, formula 0.01333 eV
cubic node: cos(thx)=cos(thy) = -0.00606, cos(thz) = 0.05456
first-order node: -0.00606, 0.05454
gap at node with D = 0.2 eV: 0.4000 eV
PASS
```
